# Tuning a hybrid functional's exchange fraction on the silyl radical: a program that tests the result

```python
# Result under test: for the silyl radical SiH3 there is an exchange fraction a
# at which J(a) = eps(a) + I(a) vanishes, with
#   a    fraction of Hartree-Fock exchange in a PBE-based global hybrid,
#   eps  highest occupied eigenvalue of the radical,
#   I    vertical ionisation energy E(cation) - E(radical), same geometry,
#   n    occupation of the frontier orbital (0 = cation, 1 = radical).
# Also tested: dE/dn = eps(n), and dE/da = Ex(HF) - Ex(PBE).
import numpy as np
from scipy import constants
from scipy.integrate import quad
from pyscf import gto, scf, dft, mp, cc, lib

lib.num_threads(1)
EV = constants.physical_constants["Hartree energy in eV"][0]
COARSE = {"Si": (45, 194), "H": (30, 110)}
FINE = {"Si": (60, 302), "H": (45, 194)}
FRONTIER = 8        # index of the ninth majority-spin orbital


def molecule(bond, polar, basis, charge=0):
    """SiH3 with threefold symmetry; polar = angle of Si-H to the axis."""
    t = np.radians(polar)
    atoms = [("Si", (0.0, 0.0, 0.0))]
    for k in range(3):
        p = 2 * np.pi * k / 3
        atoms.append(("H", (bond * np.sin(t) * np.cos(p),
                            bond * np.sin(t) * np.sin(p),
                            bond * np.cos(t))))
    return gto.M(atom=atoms, basis=basis, charge=charge,
                 spin=1 - charge, verbose=0)


def hartree_fock(bond, polar, charge):
    mf = scf.UHF(molecule(bond, polar, "def2-svp", charge))
    mf.chkfile = None
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    return mf


def mp2_energy(bond, polar, charge=0):
    mf = hartree_fock(bond, polar, charge)
    pt = mp.UMP2(mf, frozen=5)
    pt.kernel()
    return mf.e_tot + pt.e_corr


def newton_step(x, h):
    """Newton step to the energy minimum from finite differences."""
    e0 = mp2_energy(x[0], x[1])
    rp, rm = mp2_energy(x[0] + h[0], x[1]), mp2_energy(x[0] - h[0], x[1])
    tp, tm = mp2_energy(x[0], x[1] + h[1]), mp2_energy(x[0], x[1] - h[1])
    both = mp2_energy(x[0] + h[0], x[1] + h[1])
    grad = np.array([(rp - rm) / (2 * h[0]), (tp - tm) / (2 * h[1])])
    mixed = (both - rp - tp + e0) / (h[0] * h[1])
    hess = np.array([[(rp - 2 * e0 + rm) / h[0]**2, mixed],
                     [mixed, (tp - 2 * e0 + tm) / h[1]**2]])
    assert np.all(np.linalg.eigvalsh(hess) > 0)
    return -np.linalg.solve(hess, grad)


def hybrid_name(a):
    return f"{a:.10f}*HF + {1 - a:.10f}*PBE, PBE"


class HybridRadical:
    """Self-consistent hybrid solutions with frontier occupation n."""

    def __init__(self, bond, polar, basis, mesh, guess=None):
        self.mol = molecule(bond, polar, basis)
        self.mf = dft.UKS(self.mol)
        self.mf.chkfile = None
        self.mf.conv_tol = 1e-9
        self.mf.max_cycle = 60
        self.mf.grids.atom_grid = mesh
        self.mf.grids.build(with_non0tab=True)
        self.mf.get_occ = self.occupations
        self.filling = 1.0
        self.guess = dict(guess) if guess else {}
        self.last = None

    def occupations(self, mo_energy=None, mo_coeff=None):
        occ = np.zeros(np.shape(mo_energy))
        occ[:, :FRONTIER] = 1.0
        occ[0, FRONTIER] = self.filling
        return occ

    def run(self, a, n):
        """Total energy and frontier eigenvalue in eV, density matrix."""
        self.filling = n
        self.mf.xc = hybrid_name(a)
        self.mf.kernel(dm0=self.guess.get(n, self.last))
        assert self.mf.converged
        dm = np.array(self.mf.make_rdm1())
        self.guess[n] = self.last = dm
        eps = self.mf.mo_energy
        if n == 1.0:
            assert eps[0][FRONTIER] > eps[1][FRONTIER - 1]
        return self.mf.e_tot * EV, eps[0][FRONTIER] * EV, dm

    def measure(self, a):
        e1, eps1, dm1 = self.run(a, 1.0)
        e0, eps0, dm0 = self.run(a, 0.0)
        return dict(a=a, E1=e1, E0=e0, eps=eps1, eps_cation=eps0,
                    I=e0 - e1, J=eps1 + e0 - e1, dm1=dm1, dm0=dm0)

    def exchange_difference(self, dm):
        """Ex(HF) - Ex(PBE) in eV for a given density matrix."""
        k = self.mf.get_k(self.mol, dm)
        hf = -0.5 * np.einsum("sij,sji->", k, dm)
        pbe = self.mf._numint.nr_uks(self.mol, self.mf.grids, "PBE,", dm)[1]
        return (hf - pbe) * EV


def bracketed_secant(system, low, high, tol):
    history = [system.measure(low), system.measure(high)]
    left, right = history
    assert left["J"] > 0 > right["J"]
    for _ in range(12):
        p, q = history[-2:]
        a = q["a"] - q["J"] * (q["a"] - p["a"]) / (q["J"] - p["J"])
        if not left["a"] < a < right["a"]:
            a = 0.5 * (left["a"] + right["a"])
        new = system.measure(a)
        history.append(new)
        if abs(new["J"]) < tol:
            return history
        if new["J"] > 0:
            left = new
        else:
            right = new
    raise AssertionError("root search did not converge")


def refine(system, a, slope, tol):
    """Secant search started from a nearby root and its slope."""
    now = system.measure(a)
    for _ in range(6):
        if abs(now["J"]) < tol:
            return now
        new = system.measure(now["a"] - now["J"] / slope)
        slope = (new["J"] - now["J"]) / (new["a"] - now["a"])
        now = new
    raise AssertionError("refinement did not converge")


# Geometry of the radical
x = np.array([1.50, 108.0])
h = np.array([0.02, 2.0])
x = x + newton_step(x, h)
last_step = newton_step(x, h)
x = x + last_step
assert abs(last_step[0]) < 0.005 and abs(last_step[1]) < 1.0
bond, polar = x
hsih = 2 * np.degrees(np.arcsin(np.sqrt(3) / 2 * np.sin(np.radians(polar))))
print(f"Si-H bond length (UMP2/def2-SVP): {bond:.4f} angstrom")
print(f"H-Si-H angle (UMP2/def2-SVP): {hsih:.2f} degree")

# Root search in the small basis
TOL = 3e-4
small = HybridRadical(bond, polar, "def2-svp", COARSE)
history = bracketed_secant(small, 0.25, 1.0, TOL)
print(f"stopping tolerance on |J|: {TOL:.1e} eV")
print("def2-SVP search:  a, eps (eV), I (eV), J (eV)")
for p in history:
    print(f"  {p['a']:.5f}  {p['eps']:.4f}  {p['I']:.4f}  {p['J']:+.5f}")
start, full, root = history[0], history[1], history[-1]
ordered = sorted(history[:3], key=lambda p: p["a"])
assert all(p["J"] > q["J"] for p, q in zip(ordered, ordered[1:]))


def chord(p, q):
    return (q["J"] - p["J"]) / (q["a"] - p["a"])


slope = chord(start, root) + chord(root, full) - chord(start, full)
assert slope < 0
print(f"slope dJ/da at the root (def2-SVP): {slope:.3f} eV")

# Eigenvalue as derivative of the energy with respect to occupation
nodes, weights = np.polynomial.legendre.leggauss(3)
samples = [small.run(start["a"], 0.5 * (1 + t)) for t in nodes]
integral = -sum(0.5 * w * s[1] for w, s in zip(weights, samples))
# three-point quadrature of a smooth, not exactly polynomial, function
assert abs(integral - start["I"]) < 0.02
print(f"a=0.25: I from integral of eps(n): {integral:.4f} eV")
print(f"a=0.25: I from total energies: {start['I']:.4f} eV")
bow_start = samples[1][0] - 0.5 * (start["E0"] + start["E1"])
assert bow_start < 0 and abs(start["J"] + 4 * bow_start) < 0.25 * start["J"]
half = small.run(root["a"], 0.5)
bow_root = half[0] - 0.5 * (root["E0"] + root["E1"])
assert abs(bow_root) < 0.25 * abs(bow_start)
print(f"a=0.25: E(n=1/2) minus chord: {bow_start:+.4f} eV")
print(f"root:   E(n=1/2) minus chord: {bow_root:+.4f} eV")
print(f"root: eps at n=0, 1/2, 1: {root['eps_cation']:.4f}, "
      f"{half[1]:.4f}, {root['eps']:.4f} eV")

# Exchange difference as derivative of the energy with respect to a
width = full["a"] - root["a"]
g = {(key, p["a"]): small.exchange_difference(p[key])
     for p in (root, full) for key in ("dm1", "dm0")}
for key, energy in (("dm1", "E1"), ("dm0", "E0")):
    predicted = 0.5 * width * (g[key, root["a"]] + g[key, full["a"]])
    actual = full[energy] - root[energy]
    # trapezoid error is of third order in the width
    assert abs(predicted - actual) < 0.005
    name = "radical" if key == "dm1" else "cation"
    print(f"{name}: E(a=1)-E(root), integrated / direct: "
          f"{predicted:.4f} / {actual:.4f} eV")
ie_slope = g["dm0", root["a"]] - g["dm1", root["a"]]
print(f"dI/da at the root (def2-SVP): {ie_slope:+.4f} eV")

# Ordinary integer-occupation calculations from scratch
plain = []
for charge, method in ((0, dft.UKS), (1, dft.RKS)):
    mf = method(molecule(bond, polar, "def2-svp", charge))
    mf.chkfile = None
    mf.xc = hybrid_name(root["a"])
    mf.grids.atom_grid = COARSE
    mf.conv_tol = 1e-9
    mf.kernel()
    assert mf.converged
    plain.append(mf)
plain_J = (plain[0].mo_energy[0][FRONTIER]
           + plain[1].e_tot - plain[0].e_tot) * EV
assert abs(plain_J) < 2e-3
print(f"J at the root, recomputed from scratch: {plain_J:+.5f} eV")

# Mesh and basis convergence
fine = HybridRadical(bond, polar, "def2-svp", FINE, small.guess)
fine_point = fine.measure(root["a"])
mesh_shift = -fine_point["J"] / slope + root["J"] / slope
assert abs(mesh_shift) < 0.01
print(f"mesh points, working / fine: {len(small.mf.grids.weights)} / "
      f"{len(fine.mf.grids.weights)}")
print(f"shift of root, finer mesh: {mesh_shift:+.6f}")
print(f"shift of I, finer mesh: {fine_point['I'] - root['I']:+.6f} eV")
large = HybridRadical(bond, polar, "def2-tzvp", COARSE)
final = refine(large, root["a"], slope, TOL)
assert abs(final["a"] - root["a"]) < 0.1
print(f"basis functions, SVP / TZVP: {small.mol.nao} / {large.mol.nao}")
print(f"tuned exchange fraction (def2-TZVP): {final['a']:.4f}")
print(f"eps at the root (def2-TZVP): {final['eps']:.4f} eV")
print(f"I at the root (def2-TZVP): {final['I']:.4f} eV")
print(f"I at the root (def2-TZVP): {final['I'] * constants.e * constants.N_A / 1e3:.1f} kJ/mol")
print(f"remaining J (def2-TZVP): {final['J']:+.5f} eV")
print(f"shift of root, SVP to TZVP: {final['a'] - root['a']:+.4f}")
print(f"shift of I, SVP to TZVP: {final['I'] - root['I']:+.4f} eV")

# Correlated reference in the same small basis
coupled = []
for charge in (0, 1):
    mf = hartree_fock(bond, polar, charge)
    solver = cc.UCCSD(mf, frozen=5)
    solver.kernel()
    assert solver.converged
    coupled.append(mf.e_tot + solver.e_corr + solver.ccsd_t())
reference = (coupled[1] - coupled[0]) * EV
print(f"I from CCSD(T)/def2-SVP, frozen core: {reference:.4f} eV")
print(f"tuned I minus CCSD(T), def2-SVP: {root['I'] - reference:+.4f} eV")

# Relaxation of the cation to its planar minimum
lengths = np.array([1.45, 1.475, 1.50])
planar = np.array([mp2_energy(r, 90.0, 1) for r in lengths])
c2, c1, c0 = np.polyfit(lengths - 1.475, (planar - planar[1]) * EV, 2)
assert c2 > 0
planar_min = planar[1] * EV + c0 - c1**2 / (4 * c2)
relaxation = mp2_energy(bond, polar, 1) * EV - planar_min
assert relaxation > 0
print(f"planar cation bond length (UMP2): {1.475 - c1 / (2 * c2):.4f} angstrom")
print(f"cation relaxation energy (UMP2): {relaxation:.4f} eV")

# Rough size of host polarisation, Born cavity
radius = 0.2e-9
print(f"Born cavity radius (round value): {radius * 1e9:.2f} nm")
for host, permittivity in (("SiO2", 2.1), ("Si", 12.0)):
    born = (1 - 1 / permittivity) * constants.e / (
        8 * np.pi * constants.epsilon_0 * radius)

    def field_energy(s, k=permittivity):
        r = radius / s      # s runs from 0 (infinity) to 1 (cavity wall)
        field = constants.e / (4 * np.pi * constants.epsilon_0 * r**2)
        density = 0.5 * constants.epsilon_0 * field**2 * (1 - 1 / k)
        return density * 4 * np.pi * r**2 * radius / s**2 / constants.e

    assert abs(quad(field_energy, 1e-9, 1)[0] - born) < 1e-5 * born
    print(f"{host}: rough permittivity {permittivity:.1f}, inverse "
          f"{1 / permittivity:.3f}, Born lowering of I {born:.2f} eV")

print("finished without a failed check")
```

Running it gives:

```
Si-H bond length (UMP2/def2-SVP): 1.4809 angstrom
H-Si-H angle (UMP2/def2-SVP): 111.24 degree
stopping tolerance on |J|: 3.0e-04 eV
def2-SVP search:  a, eps (eV), I (eV), J (eV)
  0.25000  -6.3800  8.9552  +2.57525
  1.00000  -9.7649  9.1119  -0.65307
  0.84828  -9.0769  9.0832  +0.00628
  0.84972  -9.0834  9.0834  +0.00002
slope dJ/da at the root (def2-SVP): -4.336 eV
a=0.25: I from integral of eps(n): 8.9554 eV
a=0.25: I from total energies: 8.9552 eV
a=0.25: E(n=1/2) minus chord: -0.6268 eV
root:   E(n=1/2) minus chord: +0.0064 eV
root: eps at n=0, 1/2, 1: -8.9813, -9.1027, -9.0834 eV
radical: E(a=1)-E(root), integrated / direct: -0.6104 / -0.6104 eV
cation: E(a=1)-E(root), integrated / direct: -0.5819 / -0.5820 eV
dI/da at the root (def2-SVP): +0.1936 eV
J at the root, recomputed from scratch: +0.00001 eV
mesh points, working / fine: 13160 / 29088
shift of root, finer mesh: -0.000000
shift of I, finer mesh: +0.000041 eV
basis functions, SVP / TZVP: 33 / 55
tuned exchange fraction (def2-TZVP): 0.8423
eps at the root (def2-TZVP): -9.0347 eV
I at the root (def2-TZVP): 9.0350 eV
I at the root (def2-TZVP): 871.7 kJ/mol
remaining J (def2-TZVP): +0.00029 eV
shift of root, SVP to TZVP: -0.0075
shift of I, SVP to TZVP: -0.0485 eV
I from CCSD(T)/def2-SVP, frozen core: 8.6706 eV
tuned I minus CCSD(T), def2-SVP: +0.4128 eV
planar cation bond length (UMP2): 1.4638 angstrom
cation relaxation energy (UMP2): 0.7894 eV
Born cavity radius (round value): 0.20 nm
SiO2: rough permittivity 2.1, inverse 0.476, Born lowering of I 1.89 eV
Si: rough permittivity 12.0, inverse 0.083, Born lowering of I 3.30 eV
finished without a failed check
```
